# A sign-preserving CPA iteration and the split-band threshold of a semicircular alloy: a program that tests the result

```python
"""Single-site coherent potential approximation (CPA) for a random alloy.

Result under test: the update  S' = S + <t>/(1 + <t> F(z-S)),
t = (e-S)/(1-(e-S)F), keeps Im S <= 0 and contracts for Im z > 0; for a
semicircular band of half-width D and levels +-delta/2 at equal
concentrations, the CPA band splits exactly when delta > D.
Symbols: S self-energy, F local Green function, z = E + i eta,
V = D^2/4 band variance, K variance of site levels, u = delta/2.
Energies are in Ry; densities of states are per Ry, site and spin.
"""
import cmath
import itertools
import math
import numpy as np
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
D = 0.40
V = D * D / 4
rng = np.random.default_rng(7)


def semicircle(w):
    return 2 / (w + cmath.sqrt(w - D) * cmath.sqrt(w + D))


def flat_band(w):
    return cmath.log((w + D) / (w - D)) / (2 * D)


def update(s, z, levels, conc, band):
    """General update written with the averaged single-site t-matrix."""
    f = band(z - s)
    t = sum(c * (e - s) / (1 - (e - s) * f) for c, e in zip(conc, levels))
    return s + t / (1 + t * f)


def solve(z, delta):
    """Equal-concentration semicircular alloy: self-energy, F, steps."""
    k, s = delta**2 / 4, 0j
    for n in range(1, 400001):
        new = k / (z - V * semicircle(z - s))
        assert new.imag <= 0
        done = abs(new - s) <= 1e-13 * abs(new)
        s = new
        if done:
            return s, semicircle(z - s), n
    raise AssertionError("CPA iteration did not converge")


def dos(energy, delta, eta):
    return -solve(complex(energy, eta), delta)[1].imag / math.pi


def edge_formula(delta, sign):
    u2 = delta**2 / 4
    y = (2 * u2 + V + sign * math.sqrt(V * V + 8 * V * u2)) / 2
    h = math.sqrt(y)
    return h + V * h / (y - u2)


def bisect(func, low, high, target, steps=32):
    rising = func(high) > func(low)
    for _ in range(steps):
        mid = (low + high) / 2
        if (func(mid) < target) == rising:
            low = mid
        else:
            high = mid
    return (low + high) / 2


print(f"Half-bandwidth D = {D:.2f} Ry, band variance V = {V:.4f} Ry^2")

# Semicircular Green function against quadrature over its density of states.
theta = np.arange(1, 401) * math.pi / 401
zq = 0.13 + 0.05j
quad = np.sum(2 / 401 * np.sin(theta)**2 / (zq - D * np.cos(theta)))
assert abs(quad - semicircle(zq)) < 1e-10

# Special closed update equals the general t-matrix update.
s_try, z_try = 0.03 - 0.07j, 0.1 + 0.02j
general = update(s_try, z_try, [0.15, -0.15], [0.5, 0.5], semicircle)
special = 0.15**2 / (z_try - V * semicircle(z_try - s_try))
assert abs(general - special) < 1e-13

# Sign, bound and contraction for random three-level alloys and two bands.
largest = 0.0
for trial in range(3000):
    band, var = ((semicircle, V), (flat_band, D * D / 3))[trial % 2]
    levels = rng.uniform(-0.4, 0.4, 3)
    conc = rng.dirichlet([3, 3, 3])
    k = float(conc @ levels**2 - (conc @ levels)**2)
    eta = rng.uniform(0.02, 0.4)
    z = complex(rng.uniform(-0.8, 0.8), eta)
    a, b = [complex(rng.uniform(-0.5, 0.5), -rng.uniform(0.01, 1) * k / eta)
            for _ in range(2)]
    a2, b2 = [update(s, z, levels, conc, band) for s in (a, b)]
    assert a2.imag < 0 and b2.imag < 0
    assert max(-a2.imag, -b2.imag) <= k / eta * (1 + 1e-8)
    before = abs(a - b) / math.sqrt(a.imag * b.imag)
    after = abs(a2 - b2) / math.sqrt(a2.imag * b2.imag)
    kappa = k / (k + eta**2) * var / (var + eta**2)
    assert after <= kappa * before * (1 + 1e-6) + 1e-9
    largest = max(largest, after / (kappa * before))
print(f"Largest observed contraction / proved bound = {largest:.3f}")

# A common alternative shares the CPA fixed point but can break the sign.
# Inside the band it also has a second fixed point, with Im S > 0, and can
# converge to it.
s_fix, f_fix, _ = solve(0.1 + 0.02j, 0.5)
assert abs((0.25**2 - s_fix**2) * f_fix - s_fix) < 1e-10
s_bad, z_bad = 0.2 - 0.04j, 1.2 + 0.01j
alternative = (0.25**2 - s_bad**2) * semicircle(z_bad - s_bad)
stable = update(s_bad, z_bad, [0.25, -0.25], [0.5, 0.5], semicircle)
assert alternative.imag > 0 > stable.imag
print("Sign test: delta = 0.50 Ry, z = 1.20+0.01i Ry, S = 0.20-0.04i Ry")
print(f"  Im S' alternative = {alternative.imag:+.5f} Ry")
print(f"  Im S' stable update = {stable.imag:+.5f} Ry")

# Exact configuration average on a six-site ring: no second-order CPA error.
# At equal concentrations odd orders in delta vanish by symmetry, so a ratio
# near 16 cannot exclude a third-order error at other concentrations.
hop = np.zeros((6, 6))
for i in range(6):
    hop[i, (i + 1) % 6] = hop[(i + 1) % 6, i] = 0.1
ring_levels = np.linalg.eigvalsh(hop)


def ring_band(w):
    return complex(np.mean(1 / (w - ring_levels)))


errors = []
z_ring = 0.05 + 0.2j
for delta in (0.02, 0.01):
    exact = 0
    for signs in itertools.product((-1, 1), repeat=6):
        ham = hop + np.diag(np.array(signs) * delta / 2)
        exact += np.linalg.inv(z_ring * np.eye(6) - ham)[0, 0] / 64
    s = 0j
    for _ in range(300):
        s = update(s, z_ring, [delta / 2, -delta / 2], [0.5, 0.5], ring_band)
    errors.append(abs(exact - ring_band(z_ring - s)))
ring_ratio = errors[0] / errors[1]
assert abs(ring_ratio - 16) < 0.5
print(f"Ring: CPA error ratio on halving delta = {ring_ratio:.3f}")

# Threshold from the response to eta, using only the iteration.
# Central DOS ratio for 8*eta and eta: 1 metallic, 8 gapped, 2 for eta^(1/3).
threshold = bisect(lambda d: dos(0, d, 8e-5) / dos(0, d, 1e-5),
                   0.30, 0.50, 2.0, 20)
assert abs(threshold - D) < 1e-3 * D
print(f"Split-band threshold, numerical = {threshold:.5f} Ry")
print(f"Split-band threshold, formula = {D:.5f} Ry = {D * RY_EV:.4f} eV")

# Density of states at the band centre below threshold.
for delta in (0.10, 0.20, 0.30, 0.38):
    formula = math.sqrt(V - delta**2 / 4) / (math.pi * V)
    assert abs(dos(0, delta, 1e-7) / formula - 1) < 1e-4
    print(f"Central DOS, delta = {delta:.2f} Ry: {formula:.4f} per Ry")

# Band edges: square-root edges have response ratio sqrt(8).
edges = []
for low, high, sign in ((0.0, 0.15, -1), (0.30, 0.80, 1)):
    found = bisect(lambda e: dos(e, 0.5, 8e-6) / dos(e, 0.5, 1e-6),
                   low, high, math.sqrt(8), 24)
    assert abs(found - edge_formula(0.5, sign)) < 1e-5
    edges.append(found)
inner, outer = edge_formula(0.5, -1), edge_formula(0.5, 1)
print(f"delta = 0.50 Ry: inner edge numerical {edges[0]:.5f}, "
      f"formula {inner:.5f} Ry")
print(f"delta = 0.50 Ry: outer edge numerical {edges[1]:.5f}, "
      f"formula {outer:.5f} Ry")
print(f"delta = 0.50 Ry: full gap = {2 * inner:.5f} Ry = "
      f"{2 * inner * RY_EV:.4f} eV")

# Limiting laws at and just above threshold, and the pole of S in the gap.
cube = math.sqrt(3) / 2 * (V * 1e-4)**(1 / 3) / (math.pi * V)
critical = dos(1e-4, D, 1e-9)
assert abs(critical / cube - 1) < 0.01
print(f"Threshold DOS at E = 0.0001 Ry: CPA {critical:.4f}, "
      f"cube-root law {cube:.4f} per Ry")
excess = 0.402**2 / 4 - V
small_gap = 2 * excess**1.5 / (3 * math.sqrt(3) * V)
exact_small = edge_formula(0.402, -1)
assert abs(small_gap / exact_small - 1) < 0.03
print(f"Half-gap at delta = 0.402 Ry: exact CPA {exact_small:.4e}, "
      f"limit law {small_gap:.4e} Ry")
residue = (solve(1e-6j, 0.5)[0] * 1e-6j).real
assert abs(residue / (0.5**2 / 4 - V) - 1) < 1e-4
print(f"Pole strength of S at delta = 0.50 Ry = {residue:.5f} Ry^2")

# Observed speed of the iteration at the band centre.
s_list = [0j]
for _ in range(13):
    s_list.append(0.15**2 / (1e-9j - V * semicircle(1e-9j - s_list[-1])))
rate = abs((s_list[13] - s_list[12]) / (s_list[12] - s_list[11]))
rate_formula = 0.15**2 / (2 * V - 0.15**2)
assert abs(rate - rate_formula) < 1e-4
s = 0j
for _ in range(22):
    previous, s = s, 0.25**2 / (1e-12j - V * semicircle(1e-12j - s))
inverse_rate = abs(previous / s)
assert abs(inverse_rate - V / 0.25**2) < 1e-3
print(f"Error factor, delta = 0.30 Ry: observed {rate:.5f}, "
      f"formula {rate_formula:.5f}")
print(f"Factor for 1/S, delta = 0.50 Ry: observed {inverse_rate:.5f}, "
      f"formula {V / 0.25**2:.5f}")

# Random matrices plus two-level disorder: independent large-size limit.
size = 1500
raw = rng.normal(size=(size, size))
random_band = (raw + raw.T) / math.sqrt(2) * D / (2 * math.sqrt(size))
signs = np.where(np.arange(size) % 2 == 0, 1.0, -1.0)
z_rm = 0.05 + 0.05j
print(f"Random matrix size = {size}, z = 0.05+0.05i Ry")
for delta in (0.30, 0.50):
    eig = np.linalg.eigvalsh(random_band + np.diag(signs * delta / 2))
    sampled, cpa = np.mean(1 / (z_rm - eig)), solve(z_rm, delta)[1]
    assert abs(sampled - cpa) < 0.06
    print(f"  delta = {delta:.2f} Ry: F sampled {sampled:.3f}, "
          f"CPA {cpa:.3f} per Ry")
lower, upper = eig[eig < 0].max(), eig[eig > 0].min()
assert abs(upper - inner) < 0.009 and abs(lower + inner) < 0.009
print(f"  delta = 0.50 Ry: levels next to gap {lower:.4f}, {upper:.4f} Ry")

# Segregated chain with the same D: long islands put levels in the energy range
# of the semicircular band's CPA gap. The chain's own band has variance D^2/2,
# and its CPA has no gap at this delta.
chain = np.diag(np.where(np.arange(300) < 150, 0.25, -0.25))
chain += D / 2 * (np.eye(300, k=1) + np.eye(300, k=-1))
nearest = np.min(np.abs(np.linalg.eigvalsh(chain)))
assert nearest < inner
print(f"Segregated 300-site chain: smallest |E| = {nearest:.5f} Ry")

# Worked iteration and density-of-states table.
print("Iteration: delta = 0.30 Ry, z = 0.10+0.00001i Ry, S0 = 0")
s, z = 0j, 0.1 + 1e-5j
for n in range(1, 11):
    s = update(s, z, [0.15, -0.15], [0.5, 0.5], semicircle)
    assert s.imag < 0
    if n in (1, 2, 3, 5, 10):
        print(f"  n = {n:2d}: S = {s:.6f} Ry")
s_end, f_end, n_end = solve(z, 0.30)
print(f"  converged: S = {s_end:.6f} Ry, F = {f_end:.5f} per Ry")
print("DOS per Ry at E = 0, 0.1, 0.2, 0.3, 0.4 Ry; eta = 0.00001 Ry")
for delta in (0.30, 0.40, 0.50):
    row = [dos(e, delta, 1e-5) for e in (0.0, 0.1, 0.2, 0.3, 0.4)]
    steps = solve(1e-5j, delta)[2]
    print(f"  delta = {delta:.2f} Ry: " + ", ".join(f"{r:.4f}" for r in row)
          + f"; steps at E = 0: {steps}")

print("all good")
```

Running it gives:

```
Half-bandwidth D = 0.40 Ry, band variance V = 0.0400 Ry^2
Largest observed contraction / proved bound = 0.630
Sign test: delta = 0.50 Ry, z = 1.20+0.01i Ry, S = 0.20-0.04i Ry
  Im S' alternative = +0.01528 Ry
  Im S' stable update = -0.00057 Ry
Ring: CPA error ratio on halving delta = 15.942
Split-band threshold, numerical = 0.40000 Ry
Split-band threshold, formula = 0.40000 Ry = 5.4423 eV
Central DOS, delta = 0.10 Ry: 1.5410 per Ry
Central DOS, delta = 0.20 Ry: 1.3783 per Ry
Central DOS, delta = 0.30 Ry: 1.0527 per Ry
Central DOS, delta = 0.38 Ry: 0.4970 per Ry
delta = 0.50 Ry: inner edge numerical 0.02394, formula 0.02394 Ry
delta = 0.50 Ry: outer edge numerical 0.56394, formula 0.56394 Ry
delta = 0.50 Ry: full gap = 0.04788 Ry = 0.6514 eV
Threshold DOS at E = 0.0001 Ry: CPA 0.1094, cube-root law 0.1094 per Ry
Half-gap at delta = 0.402 Ry: exact CPA 7.6756e-05, limit law 7.7269e-05 Ry
Pole strength of S at delta = 0.50 Ry = 0.02250 Ry^2
Error factor, delta = 0.30 Ry: observed 0.39130, formula 0.39130
Factor for 1/S, delta = 0.50 Ry: observed 0.64000, formula 0.64000
Random matrix size = 1500, z = 0.05+0.05i Ry
  delta = 0.30 Ry: F sampled 0.174-3.324j, CPA 0.174-3.329j per Ry
  delta = 0.50 Ry: F sampled -0.540-1.832j, CPA -0.542-1.831j per Ry
  delta = 0.50 Ry: levels next to gap -0.0272, 0.0245 Ry
Segregated 300-site chain: smallest |E| = 0.00106 Ry
Iteration: delta = 0.30 Ry, z = 0.10+0.00001i Ry, S0 = 0
  n =  1: S = 0.028124-0.108925j Ry
  n =  2: S = 0.059395-0.120912j Ry
  n =  3: S = 0.066166-0.114080j Ry
  n =  5: S = 0.064466-0.111633j Ry
  n = 10: S = 0.064431-0.111838j Ry
  converged: S = 0.064431-0.111838j Ry, F = 0.32448-3.77601j per Ry
DOS per Ry at E = 0, 0.1, 0.2, 0.3, 0.4 Ry; eta = 0.00001 Ry
  delta = 0.30 Ry: 1.0527, 1.2019, 1.2399, 1.1314, 0.8292; steps at E = 0: 33
  delta = 0.40 Ry: 0.0586, 1.0386, 1.1854, 1.1587, 0.9649; steps at E = 0: 5919
  delta = 0.50 Ry: 0.0001, 0.8617, 1.1175, 1.1667, 1.0586; steps at E = 0: 86
all good
```
